**Nonlinear Robin truncation of a Poisson–Boltzmann space charge**

The program tests the condition $\phi'(L)=-g(\phi(L))$, with $\varepsilon g^2/2=W(\phi)=-\int_0^\phi\rho\,d\phi'$, as a replacement for the uniform crystal beyond depth $L$. Here $\phi$ is the potential relative to the bulk, $\rho$ the charge density of the mobile defects and any uniform frozen impurities, $\varepsilon$ the permittivity and $\lambda$ the Debye length. It asserts that $g$ agrees with direct quadrature of $\rho$, and that a solution cut at $0.5\lambda$ approaches the closed semi-infinite result with second-order grid convergence. Zero-boundary errors are compared with an independent finite-depth quadrature, and the asymptotic laws for the zero, linear Robin and nonlinear Robin boundaries are asserted at selected depths. Further assertions cover frozen impurities and a fixed-charge layer lying inside the mesh or cut by its boundary. For the NaCl example at $L=\lambda=16.2$ nm, the truncation error of the surface potential is −11.1 mV with zero potential and 0.45 µV with the nonlinear condition, both at a grid spacing of $\lambda/40$. The value for the nonlinear condition is itself a grid effect and vanishes as the grid is refined. The total grid error of the surface potential is about 0.25 mV at this spacing. The output also sizes neglected physical effects, of which impurities lower the surface potential by 12 to 13 mV and the estimated shift from defect correlations reaches about 35 mV at the surface.

## Numerical check

```python
# Result under test: a semi-infinite Poisson-Boltzmann space charge may be cut
# at depth L with the nonlinear Robin condition phi'(L) = -g(phi(L)), where
# eps*g^2/2 = W(phi) = -integral of rho from 0 to phi. Only grid error remains.
# The boundary phi(L) = 0 instead makes an error decaying as exp(-2L/lambda).
# Symbols: phi potential (V), u = phi/vt with vt = kT/e, rho charge density,
# p and m bulk densities of defects with relative charge +1 and -1,
# m - p density of frozen +1 impurities, lam Debye length, sigma sheet charge.
import numpy as np
from scipy.constants import e, k, epsilon_0, pi, hbar, m_e
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough typical inputs for NaCl(s) near 800 K
T = 800.0
eps_r = 7.0
a_lat = 0.58e-9
schottky_h = 2.4          # eV
schottky_s = 9.0          # in units of k
sigma = 0.2e-2            # C/m2
gap = 8.5                 # eV
impurity_fraction = 1e-6

eps = eps_r * epsilon_0
vt = k * T / e
sites = 4 / a_lat**3
x_vac = np.exp(-schottky_h / (2 * vt) + schottky_s / 2)
n = sites * x_vac


def debye(p, m):
    return np.sqrt(eps * vt / (e * (p + m)))


def rho(phi, p, m):
    u = phi / vt
    return e * (p * np.expm1(-u) - m * np.expm1(u))


def curvature(u):
    """(exp(u) - 1 - u)/u^2 without cancellation"""
    if abs(u) < 1e-2:
        return 0.5 + u / 6 + u**2 / 24 + u**3 / 120 + u**4 / 720
    return (np.expm1(u) - u) / u**2


def g_tail(phi, p, m):
    u = phi / vt
    total = p * curvature(-u) + m * curvature(u)
    return u * np.sqrt(2 * e * vt * total / eps)


def g_slope(phi, p, m):
    if abs(phi / vt) < 1e-7:
        return 1 / debye(p, m)
    return -rho(phi, p, m) / (eps * g_tail(phi, p, m))


def solve(depth, h, p, m, sheet, closure, layer=None):
    """Finite-volume Newton solution; closure: zero, linear or nonlinear"""
    cells = int(round(depth / h))
    x = h * np.arange(cells + 1)
    fixed = np.zeros(cells + 1) if layer is None else layer(x)
    width = np.full(cells + 1, h)
    width[0] = width[-1] = h / 2
    c = eps / h
    phi = np.zeros(cells + 1)
    for _ in range(80):
        u = phi / vt
        res = width * (rho(phi, p, m) + fixed)
        flux = c * np.diff(phi)
        res[:-1] += flux
        res[1:] -= flux
        res[0] += sheet
        band = np.zeros((3, cells + 1))
        band[0, 1:] = c
        band[2, :-1] = c
        band[1] = -width * e / vt * (p * np.exp(-u) + m * np.exp(u))
        band[1, :-1] -= c
        band[1, 1:] -= c
        if closure == "zero":
            band[2, -2] = 0.0
            band[1, -1] = c
            res[-1] = c * phi[-1]
        elif closure == "linear":
            res[-1] -= eps * phi[-1] / debye(p, m)
            band[1, -1] -= eps / debye(p, m)
        else:
            res[-1] -= eps * g_tail(phi[-1], p, m)
            band[1, -1] -= eps * g_slope(phi[-1], p, m)
        step = solve_banded((1, 1), band, -res)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-10 * vt:
            return x, phi
    raise RuntimeError("Newton iteration did not converge")


lam = debye(n, n)
slope0 = sigma * lam / (eps * vt)
u0 = 2 * np.arcsinh(sigma / np.sqrt(8 * eps * n * k * T))
gamma = np.tanh(u0 / 4)
h = lam / 40

# Impure crystal with frozen impurities: an unsymmetric charge law
n_imp = impurity_fraction * sites
m_imp = n_imp / 2 + np.sqrt(n_imp**2 / 4 + n**2)
p_imp = m_imp - n_imp

# Test: tail function against direct quadrature of rho, and its derivative
for trial in (-3.0, -0.5, 0.004, 0.8, 4.0):
    f = trial * vt
    w_num = -quad(lambda s: rho(s, p_imp, m_imp), 0, f, epsabs=0)[0]
    w_tail = eps * g_tail(f, p_imp, m_imp)**2 / 2
    assert abs(w_tail / w_num - 1) < 1e-8
    assert g_tail(f, p_imp, m_imp) * f > 0
    d = 1e-4 * abs(f)
    slope = (g_tail(f + d, p_imp, m_imp) - g_tail(f - d, p_imp, m_imp)) / (2 * d)
    assert abs(slope / g_slope(f, p_imp, m_imp) - 1) < 1e-6

# Test: shallow Robin solution against the closed semi-infinite profile
grid_errors = []
for spacing in (h, h / 2):
    x, phi = solve(0.5 * lam, spacing, n, n, sigma, "nonlinear")
    closed = 4 * vt * np.arctanh(gamma * np.exp(-x / lam))
    assert np.max(np.abs(phi - closed)) < 0.01 * vt
    grid_errors.append(phi[0] - closed[0])
order_ratio = grid_errors[0] / grid_errors[1]
assert 3.7 < order_ratio < 4.3


def zero_error_exact(depth_in_lam):
    """Continuum error of u(0) for the zero boundary, from quadrature"""
    def surface_u(c_int):
        return 2 * np.arcsinh(np.sqrt(slope0**2 - c_int) / 2)

    def mismatch(log_c):
        c_int = np.exp(log_c)
        r = np.sqrt(c_int)
        t_max = np.arcsinh(surface_u(c_int) / r)

        def integrand(t):
            u = r * np.sinh(t)
            return r * np.cosh(t) / np.sqrt(4 * np.sinh(u / 2)**2 + c_int)
        return quad(integrand, 0, t_max, epsabs=1e-11, limit=200)[0] - depth_in_lam
    log_c = brentq(mismatch, np.log(1e-14), np.log(slope0**2 * (1 - 1e-10)),
                   xtol=1e-12)
    return surface_u(np.exp(log_c)) - u0


# Truncation errors against a very deep solution on the same grid
x_deep, deep = solve(18 * lam, h, n, n, sigma, "zero")
table = {}
for depth in (0.5, 1, 2, 3, 4, 5):
    errs = [solve(depth * lam, h, n, n, sigma, kind)[1][0] - deep[0]
            for kind in ("zero", "linear", "nonlinear")]
    exact = zero_error_exact(depth) * vt
    assert abs(errs[0] / exact - 1) < 0.02
    assert abs(errs[2]) < 1e-3 * abs(errs[0])
    table[depth] = errs + [exact]

# Test: asymptotic laws for the three boundaries
zero_law = -32 * gamma**2 * np.exp(-8.0) / np.sinh(u0) * vt
assert abs(zero_law / table[4][3] - 1) < 0.01
u_at_3 = 4 * np.arctanh(gamma * np.exp(-3.0))
linear_law = u_at_3**4 / (24 * np.sinh(u0)) * vt
linear_num = table[3][1] - table[3][2]
assert abs(linear_num / linear_law - 1) < 0.05
grid_ratio = table[4][2] / table[4][0]
grid_ratio_law = -(h / (4 * lam))**2
assert abs(grid_ratio / grid_ratio_law - 1) < 0.05

# Test: the zero boundary doubles the field at the cut
phi_zero = solve(4 * lam, h, n, n, sigma, "zero")[1]
true_field = g_tail(deep[160], n, n)
field_ratio = phi_zero[-2] / h / true_field
assert abs(field_ratio - 2) < 0.02

# Test: general error law with frozen impurities
lam_imp = debye(p_imp, m_imp)
deep_imp = solve(18 * lam, h, p_imp, m_imp, sigma, "zero")[1]
cut_imp = solve(6 * lam, h, p_imp, m_imp, sigma, "zero")[1]
general_num = cut_imp[0] - deep_imp[0]
general_law = (-2 * eps * deep_imp[240]**2
               / (lam_imp**2 * abs(rho(deep_imp[0], p_imp, m_imp))))
assert abs(general_num / general_law - 1) < 0.03

# Test: fixed charge spread over a layer, cut outside and inside the layer
thick = 1.5 * lam


def layer(x):
    return np.where(x < thick, sigma / thick * (1 + np.cos(pi * x / thick)), 0.0)


layer_err = []
for spacing in (h, h / 2):
    ref = solve(18 * lam, spacing, p_imp, m_imp, 0.0, "zero", layer)[1][0]
    val = solve(2 * lam, spacing, p_imp, m_imp, 0.0, "nonlinear", layer)[1][0]
    layer_err.append(val - ref)
    if spacing == h:
        layer_ref = ref
layer_zero = solve(2 * lam, h, p_imp, m_imp, 0.0, "zero", layer)[1][0] - layer_ref
layer_cut = solve(0.75 * lam, h, p_imp, m_imp, 0.0, "nonlinear",
                  layer)[1][0] - layer_ref
assert 3.5 < layer_err[0] / layer_err[1] < 4.5
assert abs(layer_err[0]) < 2e-3 * abs(layer_zero)
assert abs(layer_cut) > 100 * abs(layer_err[0])


def matching_depth(error_volt):
    target = np.log(abs(error_volt) / vt)
    return brentq(lambda d: np.log(abs(zero_error_exact(d))) - target, 0.5, 12)


match_robin = matching_depth(table[1][2])
match_grid = matching_depth(grid_errors[0])

# Sizes of neglected effects
bjerrum = e / (4 * pi * eps * vt)
lam_surface = lam / np.sqrt(np.cosh(u0))
phi_mobile = 2 * vt * np.arcsinh(sigma / np.sqrt(8 * eps * m_imp * k * T))
phi_frozen = brentq(lambda f: eps * g_tail(f, p_imp, m_imp) - sigma, 0, 1)
pair_ratio = 6 * x_vac * np.exp(bjerrum / (a_lat / 2))
pair_eps = pair_ratio * n * (e * a_lat / 2)**2 / (3 * k * T * epsilon_0)
n_el = 2 * (m_e * k * T / (2 * pi * hbar**2))**1.5 * np.exp(-gap / (2 * vt))

print(f"temperature {T:.0f} K, kT/e {vt*1e3:.2f} mV")
print(f"relative permittivity {eps_r:.1f}, lattice constant {a_lat*1e9:.2f} nm")
print(f"Schottky enthalpy {schottky_h:.2f} eV, entropy {schottky_s:.1f} k")
print(f"vacancy site fraction {x_vac:.3e}, density {n*1e-6:.3e} cm^-3")
print(f"surface charge {sigma*100:.2f} uC/cm2")
print(f"Debye length {lam*1e9:.2f} nm, grid spacing {h*1e9:.3f} nm")
print(f"reduced surface slope {slope0:.3f}, u0 {u0:.4f}, gamma {gamma:.4f}")
print(f"surface potential, closed form {u0*vt*1e3:.3f} mV")
print(f"surface field {sigma/eps*1e-8:.3f} MV/cm")
print(f"grid error of phi0, Robin at 0.5 lam: {grid_errors[0]*1e3:.4f} mV")
print(f"same at half spacing {grid_errors[1]*1e3:.4f} mV, ratio {order_ratio:.3f}")
print("truncation error of phi0 in uV, same grid:")
print("L/lam, L (nm), zero, linear Robin, nonlinear Robin, zero by quadrature")
for depth, row in table.items():
    vals = "  ".join(f"{v*1e6:.3e}" for v in row)
    print(f"{depth:.1f}  {depth*lam*1e9:.1f}  {vals}")
print(f"zero-boundary law at 4 lam {zero_law*1e6:.3f} uV")
print(f"linear-Robin law at 3 lam {linear_law*1e6:.4f} uV")
print(f"linear minus nonlinear at 3 lam {linear_num*1e6:.4f} uV")
print(f"nonlinear/zero error at 4 lam {grid_ratio:.3e}, law {grid_ratio_law:.3e}")
print(f"field at cut, zero boundary/true, 4 lam {field_ratio:.4f}")
print(f"zero depth matching Robin truncation at 1 lam: {match_robin:.2f} lam"
      f" = {match_robin*lam*1e9:.1f} nm")
print(f"zero depth matching grid error: {match_grid:.2f} lam"
      f" = {match_grid*lam*1e9:.1f} nm")
print(f"frozen impurities, zero at {6*lam*1e9:.1f} nm: error"
      f" {general_num*1e6:.4f} uV, law {general_law*1e6:.4f} uV")
print(f"charged layer thickness {thick*1e9:.1f} nm, phi0 {layer_ref*1e3:.2f} mV")
print(f"layer, Robin at 2 lam: error {layer_err[0]*1e6:.3f} uV")
print(f"layer, Robin at 2 lam, half spacing: {layer_err[1]*1e6:.3f} uV")
print(f"layer, zero at 2 lam: error {layer_zero*1e3:.3f} mV")
print(f"layer, Robin inside layer at 0.75 lam: error {layer_cut*1e3:.3f} mV")
print("neglected effects:")
print(f"free impurity fraction {impurity_fraction*1e6:.1f} ppm")
print(f"phi0 with mobile impurities {phi_mobile*1e3:.2f} mV")
print(f"phi0 with frozen impurities {phi_frozen*1e3:.2f} mV")
print(f"Bjerrum length {bjerrum*1e9:.2f} nm")
print(f"correlation shift, bulk {vt*bjerrum/(2*lam)*1e3:.1f} mV,"
      f" surface {vt*bjerrum/(2*lam_surface)*1e3:.1f} mV")
print(f"cation-vacancy site fraction at surface {x_vac*np.exp(u0):.2e}")
print(f"spacing of surface charges {np.sqrt(e/sigma)*1e9:.2f} nm")
print(f"Gouy-Chapman length {2*lam/slope0*1e9:.2f} nm")
print(f"image repulsion equals kT at"
      f" {bjerrum/4*(eps_r-1)/(eps_r+1)*1e9:.2f} nm")
print(f"neutral pairs per free vacancy {pair_ratio:.2f},"
      f" permittivity shift {pair_eps:.1e}")
print(f"gap {gap:.1f} eV, intrinsic electrons {n_el*1e-6:.1e} cm^-3")
print("all good")
```

It prints:

```
temperature 800 K, kT/e 68.94 mV
relative permittivity 7.0, lattice constant 0.58 nm
Schottky enthalpy 2.40 eV, entropy 9.0 k
vacancy site fraction 2.481e-06, density 5.087e+16 cm^-3
surface charge 0.20 uC/cm2
Debye length 16.19 nm, grid spacing 0.405 nm
reduced surface slope 7.579, u0 4.0846, gamma 0.7703
surface potential, closed form 281.587 mV
surface field 0.323 MV/cm
grid error of phi0, Robin at 0.5 lam: -0.2541 mV
same at half spacing -0.0639 mV, ratio 3.976
truncation error of phi0 in uV, same grid:
L/lam, L (nm), zero, linear Robin, nonlinear Robin, zero by quadrature
0.5  8.1  -6.246e+04  2.287e+03  3.496e+00  -6.258e+04
1.0  16.2  -1.111e+04  2.036e+02  4.491e-01  -1.113e+04
2.0  32.4  -9.236e+02  3.056e+00  3.458e-02  -9.247e+02
3.0  48.6  -1.122e+02  5.806e-02  4.317e-03  -1.124e+02
4.0  64.8  -1.485e+01  1.558e-03  5.779e-04  -1.486e+01
5.0  81.0  -2.001e+00  9.605e-05  7.810e-05  -2.003e+00
zero-boundary law at 4 lam -14.786 uV
linear-Robin law at 3 lam 0.0537 uV
linear minus nonlinear at 3 lam 0.0537 uV
nonlinear/zero error at 4 lam -3.892e-05, law -3.906e-05
field at cut, zero boundary/true, 4 lam 2.0049
zero depth matching Robin truncation at 1 lam: 5.75 lam = 93.1 nm
zero depth matching grid error: 2.60 lam = 42.2 nm
frozen impurities, zero at 97.1 nm: error -0.1917 uV, law -0.1923 uV
charged layer thickness 24.3 nm, phi0 177.41 mV
layer, Robin at 2 lam: error 0.051 uV
layer, Robin at 2 lam, half spacing: 0.013 uV
layer, zero at 2 lam: error -1.269 mV
layer, Robin inside layer at 0.75 lam: error -5.294 mV
neglected effects:
free impurity fraction 1.0 ppm
phi0 with mobile impurities 268.29 mV
phi0 with frozen impurities 269.64 mV
Bjerrum length 2.98 nm
correlation shift, bulk 6.4 mV, surface 34.6 mV
cation-vacancy site fraction at surface 1.47e-04
spacing of surface charges 8.95 nm
Gouy-Chapman length 4.27 nm
image repulsion equals kT at 0.56 nm
neutral pairs per free vacancy 0.44, permittivity shift 1.6e-04
gap 8.5 eV, intrinsic electrons 1.8e-07 cm^-3
all good
```
